# How the counter-rotating half of a linear drive moves a resonance, part 2

An electron has a lower state $|g\rangle$ (level 1) and an upper state $|e\rangle$ (level 2), separated by the gap $\omega_0$. A field of peak strength $F$ and angular frequency $\omega$ drives it along $z$. The algebra uses atomic units, with $\hbar=1$ and electron charge of magnitude one. The two-level model leaves out other levels and damping, and takes the mean position $\langle z\rangle$ to be the same in both states. Its Hamiltonian, from the opening of the first half, is

$$H=\frac{\omega_0}{2}\sigma_z+\Omega\cos(\omega t)\,\sigma_x,\qquad \Omega=z_{12}F .$$

Here $z_{12}=\langle g|z|e\rangle$ is real and positive, $\sigma_z=|e\rangle\langle e|-|g\rangle\langle g|$, $\sigma_x=|e\rangle\langle g|+|g\rangle\langle e|$, and $\Omega$ is the resonant Rabi frequency.

The resonance $\omega_{\rm res}$ is the drive frequency near $\omega_0$ at which the upper-state probability, averaged over a long time and over the starting phase of the field, is largest at fixed $\Omega$. At this peak the cycle-averaged inversion $\sigma_z$ of each periodic mode is zero. Part (f) found

$$\omega_{\rm res}=\omega_0+\frac{\Omega^2}{4\omega_0}+\frac{\Omega^4}{64\omega_0^3}+O\!\left(\frac{\Omega^6}{\omega_0^5}\right).$$

The displacement from $\omega_0$ is the counter-rotating shift. It is caused by the part of the drive that turns against the resonant, co-rotating part. The averaged line has a full width of about $2\Omega$.

Part (c) expanded a periodic mode in harmonics and eliminated all amplitudes except the nearly resonant pair. To leading order, each eliminated neighbour moves a level by the squared coupling over the energy denominator. The same part gave an equation, containing a continued fraction, for the quasi-energy, which sets the phase a mode gains per period.

The table at the end also lists tests of the first half. In them, "circular drive" means that the counter-rotating part is removed, and "half counter-rotation" means that it is multiplied by $\tfrac12$, which to leading order reduces the shift to one quarter.

### (g) Apply the result to a double quantum well

*Two GaAs wells, each 80 Å wide, are separated by a 25 Å AlGaAs barrier. The barriers are 250 meV high and the effective mass is 0.067 electron masses throughout. A terahertz field along the growth axis has a peak value of 0.004 MV/cm inside the structure. Find the shift for the lowest pair of levels.*

**Solution.** These are chosen round parameters. The levels follow from the one-band equation $-\phi''/(2m)+V\phi=E\phi$, which leaves out the mass difference between the materials, band nonparabolicity and electron interaction. The results are sensitive to the first of these. A barrier mass of 0.092 electron masses, typical of AlGaAs at this barrier height, lowers the gap found below to about 7.4 meV and raises the leading shift to about 0.15 meV.

In a well, measure $x$ from its inner edge, and let $k=\sqrt{2mE}$ and $\lambda=\sqrt{2m(V_b-E)}$, where $V_b$ is the barrier height. In the middle barrier, of width $d_b$, the solution is $\cosh\lambda z$ or $\sinh\lambda z$. Its ratio of slope to value at the edge is $r=\lambda\tanh(\lambda d_b/2)$ for the even state and $r=\lambda\coth(\lambda d_b/2)$ for the odd state. In the well $\phi\propto\cos kx+(r/k)\sin kx$. At the outer edge, $x=w$, it must join a decaying exponential, so $\phi'=-\lambda\phi$:

$$-k\sin kw+r\cos kw+\lambda\left(\cos kw+\frac rk\sin kw\right)=0 .$$

The lowest roots of the even and odd equations differ by 9.756 meV. A solution on a grid gives the same gap to these digits, with levels at 40.26 and 50.02 meV.

The grid states give $z_{12}=52.06$ Å. This value can be understood from states $L$ and $R$ localized in the two wells. If their overlap is neglected, the pair is $(R\pm L)/\sqrt2$, and

$$z_{12}\simeq\tfrac12\left(\langle R|z|R\rangle-\langle L|z|L\rangle\right).$$

This is half the distance between the well centres, $(80+25)/2=52.5$ Å. The mirror symmetry of the structure also makes the two mean positions equal, as the model requires.

Since 1 MV/cm is 0.01 V/Å, the peak field is $4\times10^{-5}$ V/Å. The Rabi energy is

$$\Omega=52.06\times4\times10^{-5}\ \text{eV}=2.082\ \text{meV},\qquad \frac{\Omega}{\omega_0}=0.213 .$$

The leading shift is

$$\frac{\Omega^2}{4\omega_0}=\frac{(2.082)^2}{4\times9.756}\ \text{meV}=0.111\ \text{meV}.$$

The next term adds 0.0003 meV. Direct propagation of the two-level model gives 0.1114 meV, or 27 GHz. The averaged line has a full width of 4.18 meV, so the shift is 2.7 per cent of that width.

### (h) Add the higher levels of the well

*Find how the levels above the driven pair change the shift.*

**Solution.** The field couples level $n$ of the pair to a higher level $j$ with strength $Fz_{nj}/2$ in each of the parts $e^{i\omega t}$ and $e^{-i\omega t}$. Eliminating the weakly occupied level $j$, as in part (c), moves level $n$ by the squared coupling over the energy denominator:

$$\Delta E_n=\sum_j\frac{F^2z_{nj}^2}{4}\left(\frac{1}{E_n-E_j-\omega}+\frac{1}{E_n-E_j+\omega}\right).$$

The resonance moves by $\Delta E_2-\Delta E_1$. The third and fourth levels lie at 154.2 and 190.0 meV, more than 100 meV above the pair. All denominators are therefore negative, and both levels of the pair are pushed down.

The magnitudes of the two displacements add up to 0.0072 meV, and the resonance moves by $-0.0051$ meV. The upper level is thus lowered by about 0.0062 meV and the lower one by about 0.0011 meV. A time propagation with four levels moves the peak by $-0.0051$ meV relative to the two-level peak, in agreement with the sum.

The corrected shift is $0.1114-0.0051=0.106$ meV. The correction is about 5 per cent of the two-level result. The large energy denominators, all more than nine times the gap, help to keep it small. It also grows as $F^2$, so lowering the field does not make it less important relative to the counter-rotating shift.

### (i) Estimate the effect of the other electrons

*The wells hold $N$ electrons per unit area. Find the shift caused by their oscillating mean field, and the density at which it equals the counter-rotating shift.*

**Solution.** Let $\rho=\phi_1\phi_2$, with real level functions. For a state $c_1\phi_1+c_2\phi_2$, the oscillating part of the density is $2\,{\rm Re}(c_1^*c_2)\,\rho=\bar x\rho$, where $\bar x=\langle\sigma_x\rangle$. All electrons together have the oscillating density $N\bar x\rho(z)$.

In a medium of relative permittivity $\varepsilon$, the potential energy $u$ of one electron in this charge obeys $u''=-4\pi N\bar x\rho/\varepsilon$. Let $C(z)=\int_{-\infty}^z\rho\,dz'$. It vanishes on both outer sides because $\phi_1$ and $\phi_2$ are orthogonal. With no added external field, $u'=-4\pi N\bar xC/\varepsilon$, and integration by parts gives

$$\int\rho u\,dz=-\int Cu'\,dz=J\bar x,\qquad J=\frac{4\pi NS}{\varepsilon},\qquad S=\int C^2dz .$$

By the mirror symmetry of the wells $\rho$ is odd, so $u$ is odd apart from a constant, and its diagonal elements in the two levels are equal. Apart from a common energy, the mean field therefore adds $J\bar x\sigma_x$ to the Hamiltonian. Without the drive, the averages $\bar x,\bar y,\bar z$ of the three Pauli matrices obey

$$\dot{\bar x}=-\omega_0\bar y,\qquad \dot{\bar y}=\omega_0\bar x-2J\bar x\bar z .$$

For small oscillations about the lower state, $\bar z\simeq-1$. Differentiating the first equation and inserting the second gives $\ddot{\bar x}=-\omega_0(\omega_0+2J)\bar x$. The frequency is

$$\tilde\omega=\sqrt{\omega_0^2+2J\omega_0}\simeq\omega_0+J .$$

For $N=10^9\ \text{cm}^{-2}$ and $\varepsilon=12.9$, the computed length is $S=19.9$ Å and the shift is 0.028 meV, a quarter of the counter-rotating shift. The two are equal at $4.0\times10^9\ \text{cm}^{-2}$.

This depolarization shift cannot be removed simply by subtracting the line position at weak drive. The term $-2J\bar x\bar z$ contains the inversion, which stays near $-1$ when the drive is weak compared with the damping of a real sample, and averages to zero at the peak of a strongly driven line. The upward mean-field shift should therefore shrink as the drive grows, opposing the counter-rotating shift. This is an estimate from small oscillations. The strongly driven many-electron problem has not been solved here, and exchange, correlation and changes of the static charge profile are left out. At $10^9\ \text{cm}^{-2}$ this omission is large. The radius of the area per electron is about 1800 Å, far beyond the distance between the wells over which most of this interaction acts. The exchange hole of an ideal gas at 4 K alone lowers the shift from 0.028 to about 0.017 meV, and Coulomb repulsion lowers it further. The mean-field values should be read as upper estimates.

### (j) Compare the model with a real structure

*Which other assumptions matter at this field, and what would a measurement have to resolve?*

**Solution.** A stray static field $F_s$ adds $z_{12}F_s\sigma_x$ to the undriven Hamiltonian. The gap becomes

$$\sqrt{\omega_0^2+4z_{12}^2F_s^2}\simeq\omega_0+\frac{2z_{12}^2F_s^2}{\omega_0}.$$

Setting the last term equal to $z_{12}^2F^2/(4\omega_0)$ gives $F_s=F/\sqrt8=0.0014$ MV/cm. The full well calculation with this field gives a gap change of 0.109 meV. A constant stray field can be allowed for by measuring the line at weak drive. It also makes the mean positions of the two states differ, however, which breaks an assumption of the model. The drive-dependent effect of that difference is not sized here.

At 4 K, $k_BT=0.345$ meV is far below the gap, and the upper level is empty in equilibrium. The Fermi energy scale at $10^9\ \text{cm}^{-2}$ is 0.036 meV, so the electrons are not degenerate. Heating by the drive is left out.

Nonparabolicity makes the gap depend on motion in the plane. In a two-band estimate $E+E^2/E_g=\epsilon$, so $E\simeq\epsilon-\epsilon^2/E_g$, where $\epsilon$ is the sum of the confinement and in-plane energies. The cross term changes the gap by $2\omega_0k_BT/E_g$ in magnitude for an in-plane energy $k_BT$. With a rough band gap of 1500 meV this is 0.0045 meV. It is an order of magnitude only, because the splitting comes from tunnelling and also depends on the mass in the barrier. It also assumes cold electrons. An electron scattered elastically out of the upper level carries an in-plane energy close to the gap, for which the same estimate gives $2\omega_0^2/E_g\simeq0.13$ meV. This is as large as the counter-rotating shift, so heating by the drive cannot be assumed harmless.

For escape through a barrier of height $\Phi$ tilted by a constant field equal to the peak field, the tunnelling exponent would be

$$2\int_0^{\Phi/F}\sqrt{2m(\Phi-Fz)}\,dz=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3F}\simeq395,$$

with $\Phi$ measured from the second level. This static value does not apply to the drive itself. The ratio $\omega\sqrt{2m\Phi}/F$ is about 15, which means that the field reverses long before such a crossing could be completed. For the oscillating field, motion under the barrier in imaginary time $s$ gives the exponent

$$2\int_0^{T}\left(\Phi-\frac{F^2\sinh^2\omega s}{2m\omega^2}\right)ds\simeq117,$$

where $T$ is the time at which the integrand vanishes. This is much smaller than 395, but escape is still negligible. The peak field is also about 100 times below a rough breakdown field of 0.4 MV/cm.

The result also depends on the low electron density chosen here, since the mean-field shift grows nearly in proportion to the density. At $10^{10}\ \text{cm}^{-2}$ its weak-drive value would be about 0.27 meV, more than twice the counter-rotating shift. As this upward shift shrinks with growing drive, its loss could hide the counter-rotating shift when the line is measured from its weak-drive position. At the density chosen here the loss is estimated at about 0.03 meV. That is roughly a quarter of the counter-rotating shift in the mean-field model. Exchange and correlation would reduce it, as noted in part (i), so it is an upper estimate of a correction whose real size is not found here.

A real line also has damping, which the model leaves out. For a rough linewidth of 1 meV, the shift is 11 per cent of the linewidth. The power-broadened width $2\Omega$ belongs to the undamped average. For Bloch equations with population time $T_1$ and coherence time $T_2$, the steady-state half width is about $\Gamma=\sqrt{1/T_2^2+\Omega^2T_1/T_2}$. A 1 meV line has $T_2\simeq1.3$ ps. The full width is then about 4.3 meV for $T_1=T_2$ and about 12 meV for $T_1=10$ ps, and the shift is about 2.6 and 1 per cent of these widths. It would have to be found in a dilute sample, as the part of the line-centre displacement that grows as $F^2$ once the mean-field contribution has been subtracted. That contribution itself changes with the drive, so the total displacement from the weak-drive position need not be quadratic. The quadratic growth alone does not identify the cause, since the higher levels give the same power of the field. The measured quantity also matters. The absorbed power is close to $\omega$ times the relaxation rate of the upper-state population, and the factor $\omega$ moves the maximum of a broad line upward by roughly $\Gamma^2/(2\omega_0)$. For $T_1=T_2$ the peak of the absorbed power moves by about 0.32 meV from its weak-drive position, while the peak of the population moves by 0.11 meV. This factor has to be divided out before the line centre is read. The numerical output lists most of the values behind these estimates.

## Table of computed values

```
TESTS IN UNITS OF THE GAP
Test Rabi frequency, drive frequency: 0.3, 1.1
Long-time average probability: 0.468512
Probability from mode inversion: 0.468512
Quasi-energy, propagation: 0.15433019
Quasi-energy, continued fraction: 0.15433019
Omega 0.05: shift 0.0006251, leading 0.0006250
Omega 0.1: shift 0.0025015, leading 0.0025000
Omega 0.2: shift 0.0100239, leading 0.0100000
Next coefficient found: 0.01545; 1/64 = 0.01562
Circular drive, Omega 0.1: |shift| below 1e-8: True
Half counter-rotation: shift ratio 0.2504
DOUBLE WELL: CHOSEN INPUTS
Effective mass: 0.067 electron masses
Barrier height: 250 meV
Well width, middle barrier: 80, 25 angstrom
Internal peak field: 0.004 MV/cm
DOUBLE WELL: RESULTS
Lowest four levels: 40.260, 50.016, 154.171, 189.950 meV
Gap, grid: 9.7560 meV
Gap, wave matching: 9.7558 meV
Dipole length z12: 52.062 angstrom
Rabi energy: 2.0825 meV
Rabi energy / gap: 0.2135
Leading shift formula: 0.11113 meV
Next term: 0.000316 meV
Shift from propagation: 0.11143 meV
The same shift as a frequency: 26.94 GHz
Two-level resonance: 9.86738 meV
Power-broadened full width: 4.1762 meV
Shift / power-broadened width: 0.0267
NEGLECTED EFFECTS
Levels 3-4, perturbation: -0.005086 meV
Levels 3-4, propagation: -0.005058 meV
All higher levels, net: -0.005086 meV
All higher levels, sum of sizes: 0.007221 meV
Chosen electron density: 1.0e+09 cm^-2
Chosen relative permittivity: 12.9
Depolarization length: 19.867 angstrom
Depolarization shift: 0.02783 meV
Density giving an equal shift: 4.021e+09 cm^-2
Imitating static field: 0.001414 MV/cm
Gap change in that field: 0.10926 meV
Temperature: 4 K; kT: 0.3447 meV
Thermal upper-level fraction: 5.11e-13
Fermi energy scale: 0.0357 meV
Rough band gap input: 1500 meV
Nonparabolic smearing scale: 0.00448 meV
Tunnelling exponent: 395.3
Rough breakdown field input: 0.4 MV/cm
Breakdown field / peak field: 100
Rough linewidth input: 1 meV
Shift / rough linewidth: 0.1114
```
